# Smoluchowski and Collins-Kimball rates for reactions limited by diffusion: a program that tests the result

```python
"""Diffusion-controlled and partly diffusion-controlled reaction rates.

Result under test, for a sphere of radius R and independent particles that
start uniformly outside it (relative diffusion coefficient D):
  absorbing surface:  k(t) = k_D (1 + R/sqrt(pi D t)),  k_D = 4 pi D R
  surface reacting at rate k_act * c(R):  1/k = 1/k_D + 1/k_act at late times,
  with a transient containing exp(z^2) erfc(z).
c is density relative to its bulk value. Units: nm and ns.
The formulas are compared with finite-volume solutions of the radial
diffusion equation and with simulated Brownian paths.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.special import erfc, erfcx

D_A, D_B = 0.8, 1.2
D = D_A + D_B
R = 0.5
K_ACT = 20.0
k_D = 4 * np.pi * D * R
to_molar = 1e-24 * 1e9 * constants.N_A   # nm^3/ns to L/(mol s)


# ---------- derived formulas ----------
def rate_absorbing(t):
    return k_D * (1 + R / np.sqrt(np.pi * D * t))


def integrated_rate(t):
    return k_D * (t + 2 * R * np.sqrt(t / (np.pi * D)))


def hit_probability(r, t):
    return R / r * erfc((r - R) / np.sqrt(4 * D * t))


def steady_rate(k_act):
    return 1 / (1 / k_D + 1 / k_act)


def rate_partial(t, k_act):
    a = k_act / k_D
    z = (1 + a) / R * np.sqrt(D * t)
    return steady_rate(k_act) * (1 + a * erfcx(z))


def profile_partial(r, t, k_act):
    a = k_act / k_D
    y = (r - R) / np.sqrt(4 * D * t)
    z = y + (1 + a) / R * np.sqrt(D * t)
    # exp(-y^2) erfcx(z) is the overflow-free form of the second term
    w = a * R / (1 + a) * (erfc(y) - np.exp(-y**2) * erfcx(z))
    return 1 - w / r


# ---------- finite-volume solution of the radial equation ----------
def make_grid(extent, stretch, n=800):
    u = np.linspace(0, 1, n)
    return R + extent * np.sinh(stretch * u) / np.sinh(stretch)


def assemble(r):
    faces = (r[1:] + r[:-1]) / 2
    conductance = 4 * np.pi * faces**2 * D / np.diff(r)
    edges = np.concatenate(([r[0]], faces, [r[-1]]))
    volume = 4 * np.pi / 3 * np.diff(edges**3)
    diagonal = np.zeros(len(r))
    diagonal[:-1] += conductance
    diagonal[1:] += conductance
    return conductance, volume, diagonal


def evolve(r, times, k_act=None):
    """Rates and profiles from a uniform start; k_act=None means absorbing."""
    g, volume, diagonal = assemble(r)
    first = 1 if k_act is None else 0
    if k_act is not None:
        diagonal[0] += k_act
    root = np.sqrt(volume[first:])
    off = -g[first:] / (root[:-1] * root[1:])
    values, vectors = eigh_tridiagonal(diagonal[first:] / root**2, off)
    start = vectors.T @ root
    rates, profiles = [], []
    for t in times:
        c = vectors @ (np.exp(-values * t) * start) / root
        rates.append(g[0] * c[0] if k_act is None else k_act * c[0])
        profiles.append(np.concatenate(([0.0], c)) if first else c)
    return np.array(rates), profiles


def numerical_steady(r, k_act=None):
    """Steady current with unit density held at the distant outer node."""
    g, _, diagonal = assemble(r)
    first = 1 if k_act is None else 0
    if k_act is not None:
        diagonal[0] += k_act
    main = diagonal[first:-1]
    off = -g[first:-1]
    band = np.zeros((3, len(main)))
    band[0, 1:] = off
    band[1] = main
    band[2, :-1] = off
    source = np.zeros(len(main))
    source[-1] = g[-1]
    c = solve_banded((1, 1), band, source)
    return g[0] * c[0] if k_act is None else k_act * c[0]


grid = make_grid(20.0, 6.0)
times = np.array([0.02, 0.1, 0.5, 2.0])
num_abs, prof_abs = evolve(grid, times)
num_par, prof_par = evolve(grid, times, K_ACT)
# Tolerances 1e-3 cover the spatial discretization error.
assert np.allclose(num_abs, rate_absorbing(times), rtol=1e-3)
assert np.allclose(num_par, rate_partial(times, K_ACT), rtol=1e-3)
for t, ca, cp in zip(times, prof_abs, prof_par):
    assert np.max(np.abs(ca - 1 + hit_probability(grid, t))) < 1e-3
    assert np.max(np.abs(cp - profile_partial(grid, t, K_ACT))) < 1e-3

# Start of the reaction: the surface still sees the bulk density.
early = evolve(grid, [1e-5], K_ACT)[0][0]
assert abs(early / K_ACT - 1) < 0.03

# Late-time form; the neglected next term is below 1e-3 here.
k_ss = steady_rate(K_ACT)
late = k_ss * (1 + k_ss / k_D * R / np.sqrt(np.pi * D * times[-1]))
assert abs(late / num_par[-1] - 1) < 1.5e-3

# Very reactive surface approaches the absorbing one.
assert abs(rate_partial(0.5, 1e6) / num_abs[2] - 1) < 2e-3

# Steady state; outer radius 5000 R gives an error of about 2e-4.
far_grid = make_grid(5000 * R, 12.0)
num_kD = numerical_steady(far_grid)
assert abs(num_kD / k_D - 1) < 1e-3
steady_table = []
for k_act in (2.0, 20.0, 200.0):
    value = numerical_steady(far_grid, k_act)
    assert abs(value / steady_rate(k_act) - 1) < 1e-3
    steady_table.append((k_act, value, steady_rate(k_act)))

# Adding inverse rates at an intermediate time is only approximate.
t_mid = times[0]
naive = 1 / (1 / rate_absorbing(t_mid) + 1 / K_ACT)
naive_error = naive / num_par[0] - 1
assert abs(naive_error) > 0.03

# Hitting probability summed over starting points gives the integrated rate.
t_surv = 0.2
summed = quad(lambda r: 4 * np.pi * r**2 * hit_probability(r, t_surv),
              R, R + 12 * np.sqrt(4 * D * t_surv))[0]
assert abs(summed / integrated_rate(t_surv) - 1) < 1e-6

# ---------- Brownian paths ----------
rng = np.random.default_rng(12345)


def simulate_hits(position, diffusions, duration, dt=0.001):
    """Flag separations that reach R; each moving particle steps separately.

    Contacts between two recorded times are drawn from the crossing
    probability of a Brownian path pinned at both ends. The flat-wall formula
    also holds for the radial distance here, up to a negligible term.
    """
    hit = np.zeros(len(position), dtype=bool)
    alive = np.arange(len(position))
    gap = np.linalg.norm(position, axis=1) - R
    for _ in range(int(round(duration / dt))):
        for d in diffusions:
            position = position + np.sqrt(2 * d * dt) * \
                rng.standard_normal(position.shape)
        new_gap = np.sqrt(np.einsum('ij,ij->i', position, position)) - R
        crossing = np.exp(-gap * np.maximum(new_gap, 0)
                          / (sum(diffusions) * dt))
        reacted = rng.random(len(gap)) < crossing
        hit[alive[reacted]] = True
        keep = ~reacted
        alive, position, gap = alive[keep], position[keep], new_gap[keep]
    return hit


# One pair, both partners moving.
r_start, t_pair, n_pairs = 1.0, 1.0, 20000
pairs = np.tile([r_start, 0.0, 0.0], (n_pairs, 1))
p_sim = simulate_hits(pairs, (D_A, D_B), t_pair).mean()
p_formula = hit_probability(r_start, t_pair)
p_err = np.sqrt(p_formula * (1 - p_formula) / n_pairs)
# Four standard errors plus a small fixed margin.
assert abs(p_sim - p_formula) < 4 * p_err + 0.003

# Fixed sphere among many independent particles.
c0, outer, trials = 0.2, 4.0, 2000
shell = 4 * np.pi / 3 * (outer**3 - R**3)
owner = np.repeat(np.arange(trials), rng.poisson(c0 * shell, trials))
radius = np.cbrt(R**3 + rng.random(len(owner)) * (outer**3 - R**3))
direction = rng.standard_normal((len(owner), 3))
direction /= np.linalg.norm(direction, axis=1)[:, None]
struck = simulate_hits(direction * radius[:, None], (D,), t_surv)
s_sim = 1 - len(np.unique(owner[struck])) / trials
s_formula = np.exp(-c0 * integrated_rate(t_surv))
s_steady = np.exp(-c0 * k_D * t_surv)
s_err = np.sqrt(s_formula * (1 - s_formula) / trials)
assert abs(s_sim - s_formula) < 4 * s_err + 0.005
assert abs(s_sim - s_steady) > 8 * s_err

# ---------- output ----------
print(f"D_A, D_B, D = {D_A}, {D_B}, {D} nm^2/ns")
print(f"R = {R} nm; k_act = {K_ACT} nm^3/ns")
print(f"k_D = {k_D:.4f} nm^3/ns = {k_D*to_molar:.3e} L/(mol s)")
print(f"steady k = {k_ss:.4f} nm^3/ns = {k_ss*to_molar:.3e} L/(mol s)")
print(f"a = k_act/k_D = {K_ACT/k_D:.4f}")
print(f"h = (1+a)/R = {(1+K_ACT/k_D)/R:.4f} 1/nm")
print(f"steady contact density c(R)/c0 = {k_ss/K_ACT:.4f}")
print(f"R^2/D = {R**2/D:.4f} ns")
print(f"time when R/sqrt(pi D t) = 0.1: {R**2/(np.pi*D*0.01):.3f} ns")
print("Absorbing surface, k in nm^3/ns:")
for t, n in zip(times, num_abs):
    print(f"  t={t:.2f} ns: numerical {n:.4f}, formula "
          f"{rate_absorbing(t):.4f}")
print("Partly reactive surface, k in nm^3/ns:")
for t, n in zip(times, num_par):
    print(f"  t={t:.2f} ns: numerical {n:.4f}, formula "
          f"{rate_partial(t, K_ACT):.4f}")
print(f"numerical k at t=1e-5 ns: {early:.3f} nm^3/ns")
print(f"late-time form at t={times[-1]:.2f} ns: {late:.4f} nm^3/ns")
print(f"inverse-rate sum at t={t_mid:.2f} ns: {naive:.4f} nm^3/ns")
print(f"  its relative error: {100*naive_error:.2f} percent")
print(f"Steady absorbing, numerical: {num_kD:.4f} nm^3/ns")
print("Steady partly reactive, all in nm^3/ns:")
for k_act, n, f in steady_table:
    print(f"  k_act={k_act:.0f}: numerical {n:.4f}, formula {f:.4f}")
print(f"Pair started at r={r_start} nm, followed for {t_pair} ns:")
print(f"  hit probability, simulated: {p_sim:.4f}")
print(f"  hit probability, formula: {p_formula:.4f}")
print(f"  standard error: {p_err:.4f}; pairs: {n_pairs}")
print(f"  infinite-time limit R/r: {R/r_start:.4f}")
print(f"Fixed A, c0={c0} nm^-3, D={D} nm^2/ns, t={t_surv} ns:")
print(f"  integral of k dt: {integrated_rate(t_surv):.4f} nm^3")
print(f"  same from summed hit probability: {summed:.4f} nm^3")
print(f"  survival, simulated: {s_sim:.4f}")
print(f"  survival, formula: {s_formula:.4f}")
print(f"  standard error: {s_err:.4f}; trials: {trials}")
print(f"  survival if transient is omitted: {s_steady:.4f}")
print("checks complete")
```

Running it gives:

```
D_A, D_B, D = 0.8, 1.2, 2.0 nm^2/ns
R = 0.5 nm; k_act = 20.0 nm^3/ns
k_D = 12.5664 nm^3/ns = 7.568e+09 L/(mol s)
steady k = 7.7174 nm^3/ns = 4.648e+09 L/(mol s)
a = k_act/k_D = 1.5915
h = (1+a)/R = 5.1831 1/nm
steady contact density c(R)/c0 = 0.3859
R^2/D = 0.1250 ns
time when R/sqrt(pi D t) = 0.1: 3.979 ns
Absorbing surface, k in nm^3/ns:
  t=0.02 ns: numerical 30.2910, formula 30.2909
  t=0.10 ns: numerical 20.4931, formula 20.4930
  t=0.50 ns: numerical 16.1114, formula 16.1113
  t=2.00 ns: numerical 14.3389, formula 14.3388
Partly reactive surface, k in nm^3/ns:
  t=0.02 ns: numerical 12.8489, formula 12.8488
  t=0.10 ns: numerical 10.4837, formula 10.4837
  t=0.50 ns: numerical 9.0308, formula 9.0308
  t=2.00 ns: numerical 8.3828, formula 8.3828
numerical k at t=1e-5 ns: 19.686 nm^3/ns
late-time form at t=2.00 ns: 8.3859 nm^3/ns
inverse-rate sum at t=0.02 ns: 12.0463 nm^3/ns
  its relative error: -6.25 percent
Steady absorbing, numerical: 12.5691 nm^3/ns
Steady partly reactive, all in nm^3/ns:
  k_act=2: numerical 1.7254, formula 1.7254
  k_act=20: numerical 7.7184, formula 7.7174
  k_act=200: numerical 11.8259, formula 11.8235
Pair started at r=1.0 nm, followed for 1.0 ns:
  hit probability, simulated: 0.4071
  hit probability, formula: 0.4013
  standard error: 0.0035; pairs: 20000
  infinite-time limit R/r: 0.5000
Fixed A, c0=0.2 nm^-3, D=2.0 nm^2/ns, t=0.2 ns:
  integral of k dt: 4.7553 nm^3
  same from summed hit probability: 4.7553 nm^3
  survival, simulated: 0.3900
  survival, formula: 0.3863
  standard error: 0.0109; trials: 2000
  survival if transient is omitted: 0.6049
checks complete
```
